\section*{Spherical cap area from N points: random sampling and Fibonacci lattices}

\section{Result and back-of-envelope argument}

A cap of angular radius $\theta$ on the unit sphere has area
\begin{equation}
A=2\pi(1-\cos\theta)=4\pi p,\qquad p=\frac{1-\cos\theta}{2}.
\end{equation}
Suppose that $N$ points are spread uniformly over the sphere and that $K$ of them fall inside the cap. The area is then estimated by $4\pi K/N$. At fixed $\theta$, the root-mean-square (rms) error of this estimate is
\begin{align}
\epsilon_{\rm random}&=\frac{2\pi\sin\theta}{\sqrt N},\label{eq:random}\\
\epsilon_{\rm cell}&\simeq 4\pi\left(\frac{D\sin\theta}{\sqrt\pi}\right)^{1/2}N^{-3/4},\qquad D=0.5214,\label{eq:cell}\\
\epsilon_{\rm Fib}&\simeq\sqrt{\kappa}\,\epsilon_{\rm cell}.\label{eq:fib}
\end{align}
The first line holds for independent random points. The second holds for one random point in each of $N$ equal, nearly square cells, and the third for a Fibonacci lattice, both averaged over the position of the cap. The exponent of the third rests on one assumption, stated below, and the number $\kappa$ is measured here for $\theta=60^\circ$. Areas and their errors are in steradians (sr).

The exponents follow from asking which points can cause an error. Divide the sphere into $N$ cells of equal area, each of side about
\begin{equation}
a=\sqrt{4\pi/N}.
\end{equation}
If every cell holds one point, a cell wholly inside the cap is counted correctly as one, and a cell wholly outside is counted correctly as zero. Errors come from the cells cut by the rim. The rim has length $L=2\pi\sin\theta$, so it cuts about $L/a\sim N^{1/2}$ cells, and each contributes an error of order one point. If these errors are uncorrelated and average to zero, they add like the steps of a random walk, to about $(N^{1/2})^{1/2}=N^{1/4}$ points. Division by $N$ gives $N^{-3/4}$.

Independent random points do not fill the cells evenly. Every cell, also deep inside the cap, may hold zero, one or several points. All of the order of $N$ cells then contribute, the count is wrong by about $N^{1/2}$, and the area by $N^{-1/2}$.

\section{Controlled derivation}

\subsection{Independent random points}

Let $n_i=1$ if point $i$ lies in the cap and $n_i=0$ otherwise. Each $n_i$ has mean $p$, and since $n_i^2=n_i$ its variance is $p-p^2$. Independence makes the variances additive:
\begin{equation}
\operatorname{Var}K=Np(1-p)=\frac N4(1-\cos\theta)(1+\cos\theta)=\frac{N\sin^2\theta}{4}.
\label{eq:varrandom}
\end{equation}
The rms area error is $4\pi\sqrt{\operatorname{Var}K}/N$, which is Eq.~\eqref{eq:random}, without approximation. A cap and its complement have the same error, as they must: a point missing from one is a surplus point in the other.

\subsection{One point per cell: bounds}

Now let the sphere be partitioned into $N$ cells of area $a^2=4\pi/N$ with one point in each. Let $q_j$ be the fraction of cell $j$ inside the cap, and let $n_j$ be 1 or 0 according to whether its point is inside. Adding up the areas gives $\sum_j q_ja^2=4\pi p$, hence $\sum_jq_j=Np$ and
\begin{equation}
K-Np=\sum_j(n_j-q_j).
\label{eq:decomp}
\end{equation}
For an uncut cell $n_j=q_j$, so $M$ cut cells give $|K-Np|\le M$.

To bound $M$, let no cell have a diameter above $ca$, with $c$ independent of $N$. Every cut cell then lies in the band of polar angles from $\theta-ca$ to $\theta+ca$ about the cap centre, provided that this band does not reach the centre or its antipode. The area of the band is
\begin{equation}
2\pi[\cos(\theta-ca)-\cos(\theta+ca)]=4\pi\sin\theta\,\sin(ca)\le 2Lca .
\end{equation}
Division by the cell area gives $M\le 2cL/a$, which is of order $N^{1/2}$. Without any cancellation the area error is therefore at most $4\pi M/N$, of order $N^{-1/2}$. This holds for each cap and for any placement of the points in their cells.

Let the points now be placed uniformly at random in their cells, independently of one another. Then $n_j$ has mean $q_j$ and variance $q_j(1-q_j)$, so that
\begin{equation}
\operatorname{Var}K=\sum_jq_j(1-q_j)\le\frac M4 .
\label{eq:varcell}
\end{equation}
The rms count error is at most of order $N^{1/4}$, and the $N^{-3/4}$ bound on the rms area error is established for each cap. This arrangement is also never worse than independent points. The Cauchy--Schwarz inequality gives $\sum_jq_j^2\ge(\sum_jq_j)^2/N=Np^2$, hence $\operatorname{Var}K=Np-\sum_jq_j^2\le Np(1-p)$.

\subsection{One point per cell: the constant}

For the constant in Eq.~\eqref{eq:cell}, take square cells of side $a$ and average over the position of the cap. The rim bends away from a straight line by a fraction of order $a\cot\theta$ of a cell side while crossing a cell. This vanishes for large $N$, and the rim is treated as locally straight.

Measure the offset $t$ of the rim from a cell along the normal of the rim. Along a length $L$ there are $L\,dt/a^2$ cells with offset in $dt$. A square whose side makes an angle $\alpha$ with the normal is cut over a range of offsets $a(|\cos\alpha|+|\sin\alpha|)$, whose mean over directions is $4a/\pi$. With $L/a=\sqrt{\pi N}\sin\theta$, the mean number of cut cells is
\begin{equation}
M\simeq\frac{L}{a^2}\,\frac{4a}{\pi}=\frac{4}{\sqrt\pi}\sin\theta\,\sqrt N .
\label{eq:M}
\end{equation}

The variance needs the integral of $q(1-q)$ over the offset. Let $t_1,t_2$ be the projections on the normal of two independent uniform points in the cell, each with distribution function $F(t)$. The distance $|t_1-t_2|$ is the length of the set of values $t$ that separate the two. A given $t$ separates them with probability $2F(1-F)$, since either point may be the lower one. Because $q$ is $F$ or $1-F$,
\begin{equation}
\int q(1-q)\,dt=\tfrac12\langle|t_1-t_2|\rangle .
\end{equation}
If the two points are a distance $r$ apart, the mean of $|r\cos\alpha|$ over directions is $2r/\pi$. The right side becomes $\langle r\rangle/\pi=aD/\pi$, where $D$ is the mean distance of two random points in a unit square.

The coordinate differences $u,v\ge0$ of such points have densities $2(1-u)$ and $2(1-v)$. In polar coordinates, with the two halves of the square $0\le u,v\le1$ being equal,
\begin{align}
D&=8\int_0^{\pi/4}\!d\alpha\int_0^{1/\cos\alpha}\!(1-r\cos\alpha)(1-r\sin\alpha)\,r^2\,dr\nonumber\\
&=8\int_0^{\pi/4}\left[\frac{1}{3\cos^3\alpha}-\frac{\cos\alpha+\sin\alpha}{4\cos^4\alpha}+\frac{\sin\alpha}{5\cos^4\alpha}\right]d\alpha\nonumber\\
&=8\int_0^{\pi/4}\left[\frac{1}{12\cos^3\alpha}-\frac{\sin\alpha}{20\cos^4\alpha}\right]d\alpha .
\end{align}
The two integrals needed are
\begin{equation}
\int_0^{\pi/4}\!\frac{d\alpha}{\cos^3\alpha}=\frac{\sqrt2+\ln(1+\sqrt2)}{2},\qquad
\int_0^{\pi/4}\!\frac{\sin\alpha\,d\alpha}{\cos^4\alpha}=\frac{2\sqrt2-1}{3}.
\end{equation}
Therefore
\begin{align}
D&=\frac{\sqrt2+\ln(1+\sqrt2)}{3}-\frac{2(2\sqrt2-1)}{15}\nonumber\\
&=\frac{2+\sqrt2+5\ln(1+\sqrt2)}{15}=0.5214 .
\end{align}

Multiplying the integral by the number of cells per unit offset gives
\begin{equation}
\operatorname{Var}K\simeq\frac{L}{a^2}\,\frac{aD}{\pi}=D\sin\theta\sqrt{\frac N\pi}.
\label{eq:varconst}
\end{equation}
The factor $4\pi/N$ times the square root of this is Eq.~\eqref{eq:cell}. Since the mean count error is zero for every cap, the average of the variances over cap positions is also the full mean square error. The variance per cut cell is Eq.~\eqref{eq:varconst} divided by Eq.~\eqref{eq:M}, or $D/4=0.13$, about half of the largest possible value $1/4$. Compact cells of another shape change the constant but not the power.

\subsection{The Fibonacci lattice has compact cells}

The lattice is defined, for $i=0,\dots,N-1$, by
\begin{equation}
z_i=1-\frac{2i+1}{N},\qquad \phi_i=\frac{2\pi i}{g},\qquad g=\frac{1+\sqrt5}{2}.
\end{equation}
Equal steps in $z$ give equal areas between successive parallels. It remains to show that neighbours are well spaced in both directions.

Consider the step from $i$ to $i+F_k$, where $F_k$ is a Fibonacci number ($F_1=F_2=1$). Put $h=-1/g$. Both $g$ and $h$ solve $s^2=s+1$, and induction gives $s^k=sF_k+F_{k-1}$. For $s=h$ this reads $F_k/g=F_{k-1}-h^k$. Up to whole turns, the azimuth thus changes by $2\pi g^{-k}$ in size, with a sign that alternates with $k$. At polar angle $\vartheta$ on the sphere, the displacements along the parallel and the meridian have the sizes
\begin{equation}
x=2\pi\sin\vartheta\,g^{-k},\qquad y=\frac{2F_k}{N\sin\vartheta}.
\end{equation}
The second follows from $|dz|=\sin\vartheta\,|d\vartheta|$. Subtracting the identities for $g$ and $h$ gives $F_k=(g^k-h^k)/\sqrt5\simeq g^k/\sqrt5$ for large $k$, so
\begin{equation}
xy=\frac{4\pi}{N}\,g^{-k}F_k\simeq\frac{a^2}{\sqrt5},
\end{equation}
independently of latitude. Raising $k$ by one divides $\rho=x/y$ by $g^2$. At each latitude some $k$ therefore has $1/g\le\rho\le g$.

Take $1\le\rho\le g$; the other half follows by exchanging the roles of $x$ and $y$ and using $k-1$ for $k+1$. The steps $k$ and $k+1$ are, up to a common reflection, $\mathbf v=(x,y)$ and $\mathbf w=(-x/g,gy)$. They span a parallelogram of area $xy(g+1/g)=\sqrt5\,xy=a^2$, the area per point, so they generate the local lattice. Their geometry is
\begin{align}
|\mathbf v|^2&=xy\left(\rho+\frac1\rho\right),\qquad
\mathbf v\cdot\mathbf w=xy\left(\frac g\rho-\frac\rho g\right),\\
|\mathbf w|^2-|\mathbf v|^2&=xy\left(\frac{g^2-1}{\rho}-\rho\,(1-g^{-2})\right)=\mathbf v\cdot\mathbf w ,
\end{align}
where $g^2-1=g$ was used. For $1\le\rho\le g$ the scalar product lies between $0$ and $xy$, while $|\mathbf v|^2\ge2xy$. Hence $|\mathbf w|\ge|\mathbf v|$ and $2\,\mathbf v\cdot\mathbf w\le|\mathbf v|^2$. For integers $m,n$, not both zero,
\begin{equation}
|m\mathbf v+n\mathbf w|^2\ge(m^2+n^2-|mn|)\,|\mathbf v|^2\ge|\mathbf v|^2 ,
\end{equation}
so $\mathbf v$ is a shortest lattice vector. Its squared length runs from $2xy$ at $\rho=1$ to $\sqrt5\,xy$ at $\rho=g$. The nearest-neighbour distance $d$ thus satisfies
\begin{equation}
0.946\,a=\sqrt{2/\sqrt5}\;a\le d\le a .
\end{equation}
The longer side $|\mathbf w|$ is at most $\sqrt{3/\sqrt5}\,a=1.16\,a$. These are local, flat-lattice statements for large $N$ and hold away from the poles, where $a\ll\sin\vartheta$. For $N=64000$ and $|z|<0.9$, the computed distances run from $0.9457a$ to $0.9997a$.

\subsection{What is assumed for the Fibonacci lattice}

Away from the poles the rim again cuts of the order of $N^{1/2}$ compact cells, but the points are fixed. Averaging over the cap position supplies the randomness, and the squared sum in Eq.~\eqref{eq:decomp} contains products of errors from different cells. The assumption is that these products do not add coherently along the rim, so that the mean square count error is $\kappa$ times Eq.~\eqref{eq:varconst}, with $\kappa$ of order one for all $N$. An exact partition of the whole sphere into compact cells of equal area, with one lattice point in each, is not constructed here. Its absence, the joins between latitude zones with different shortest steps, and the polar regions are all covered by this assumption. It is supported here by numbers, not by a proof.

One reason for $\kappa<1$ can be seen in a single cell. Let a cell of unit width be crossed by a rim parallel to one side. A randomly placed point gives $\int_0^1q(1-q)\,dq=1/6$. A point at the centre gives an error of size $q$ for $q<1/2$ and $1-q$ for $q>1/2$, hence $2\int_0^{1/2}q^2dq=1/12$. Centring the point halves the single-cell term for this direction. The contribution of the products between cells is not separated here.

\section{Where the three-quarters law fails}

\subsection{Caps on the axis of the lattice}

For a Fibonacci lattice and a cap centred on $z=1$, point $i$ is inside if $1-(2i+1)/N>\cos\theta$, that is, if $i<Np-\tfrac12$. The number of such non-negative integers differs from $Np$ by at most $\tfrac12$, and the area error is at most $2\pi/N$. These caps do better than $N^{-3/4}$, but a single direction has no weight in an average over all cap centres.

\subsection{A ring grid: coherent errors}

Now divide the sphere into rings of height $a$, cut the rings into equal-area cells, and put a point at the centre of each cell. The cells are as compact as before. For a cap centred on the axis of the rings, however, the rim runs along one ring, and all its
\begin{equation}
m\simeq L/a=\sqrt{\pi N}\,\sin\theta
\end{equation}
cells make the same error. By the centred-point integral above, that error has mean square $1/12$ when $\theta$ varies across the ring. The rms count error is $m/\sqrt{12}$, so
\begin{equation}
\epsilon_{\rm ring}\simeq4\pi\sqrt{\frac{\pi}{12}}\,\frac{\sin\theta}{\sqrt N}.
\end{equation}
The $N^{-1/2}$ bound without cancellation is thus reached in its power. The ratio to Eq.~\eqref{eq:random} is $2\sqrt{\pi/12}=1.02$: for these caps the orderly grid is no better than random points. Compact cells alone do not secure the exponent $3/4$ for every individual cap.

\subsection{Small caps}

Dividing Eq.~\eqref{eq:varrandom} by Eq.~\eqref{eq:varconst} gives the gain in variance from having one point per cell:
\begin{equation}
\frac{N\sin^2\theta/4}{D\sin\theta\sqrt{N/\pi}}=\frac{\sqrt{\pi N}\,\sin\theta}{4D}=\frac{\pi}{2D}\,\frac{\sin\theta}{a}\simeq3.0\,\frac{\sin\theta}{a}.
\end{equation}
The gain is set by the rim radius $\sin\theta$ in units of the cell side. The straight-rim formula fails for small caps: for $\sin\theta$ below about $a/3$ it would give a gain below one, which the Cauchy--Schwarz bound above excludes. Consider a cap much smaller than a cell. If the cap then falls inside one cell, that cell has $q=Np\ll1$ and $\operatorname{Var}K=q(1-q)\simeq Np$, the same as for independent points to leading order. There is no interior left whose noise could be removed.

\section{Comparison for a cap of 60 degrees}

For $\theta=60^\circ$, $p=1/4$ and $A=\pi=3.1416$ sr. The two derived laws become
\begin{align}
\epsilon_{\rm random}&=\frac{2\pi(0.8660)}{\sqrt N}=\frac{5.441}{\sqrt N}\ {\rm sr},\\
\epsilon_{\rm cell}&\simeq4\pi\sqrt{\frac{0.5214\times0.8660}{1.7725}}\;N^{-3/4}=6.343\,N^{-3/4}\ {\rm sr}.
\end{align}
At $N=4000$ they give $0.0860$ and $0.0126$ sr, against sampled values of $0.0867$ and $0.0127$ sr. Equation~\eqref{eq:M} predicts $123.6$ cut cells at this $N$; following the rim through the cells of a ring partition gives $122.7$ on average.

The numerical output below covers $N=250$ to $64000$. The fitted exponents are $-0.487$ for random points, $-0.742$ for one random point per cell and $-0.749$ for the Fibonacci lattice. The random-point errors come from 300 point sets per $N$, which leaves a sampling uncertainty of about 4 percent in each rms value; the largest deviation from Eq.~\eqref{eq:random} is 7 percent, at $N=250$. The one-per-cell values agree with Eq.~\eqref{eq:cell} to about 4 percent.

For the Fibonacci lattice, $\kappa$ lies between $0.41$ and $0.48$ and shows no steady trend while $N$ grows by a factor of 256. This is the evidence for the assumption of non-coherent errors at this cap radius. Each value carries a sampling uncertainty of 3 to 4 percent from the 2000 cap centres. The average over all centres can also be taken exactly: the mean square count error is $\sum_{i,j}f_{ij}-N^2p^2$, where $f_{ij}$ is the fraction of the sphere shared by two caps of radius $\theta$ about points $i$ and $j$. This gives $\kappa=0.426$, $0.462$ and $0.449$ at $N=250$, $1000$ and $4000$. Part of the scatter is thus sampling noise (the sampled $0.415$ at $N=4000$ is about 8 percent low), and part is a genuine variation with $N$ of about $\pm5$ percent at these sizes. In terms of rms error the lattice has about $\sqrt{0.44}=0.66$ times the error of one random point per cell. Among the 2000 caps at $N=64000$ the largest count error is 20 points. For comparison, take centred points and a rim parallel to the cell sides. The size of the error in a cut cell is then $1/4$ on average, and the $L/a\simeq390$ cells would give about 97 points if all errors had the same sign. The errors along the rim thus cancel to a large extent even in the worst sampled case.

A single cap can do better or worse than the rms value. For the centre $(1,2,2)/3$ and $N=4000$, the lattice has $K=999$ points inside instead of $Np=1000$. The estimate is $4\pi\times999/4000=3.1385$ sr, an error of $-0.0031$ sr, compared with an rms error of $0.0081$ sr over the 2000 sampled cap centres (the exact average over all centres is about 4 percent larger).

The laws can be inverted for a required rms error, here $0.001$ sr, or about $0.03$ percent of the cap area:
\begin{align}
N_{\rm random}&=\left(\frac{5.441}{0.001}\right)^2\simeq3.0\times10^7,\\
N_{\rm Fib}&\simeq\left(\frac{4.212}{0.001}\right)^{4/3}\simeq6.8\times10^4 .
\end{align}
The constant $4.212$ sr is the geometric mean of the measured $\epsilon_{\rm Fib}N^{3/4}$; for a given $N$ it is good to about 2 percent. The second result lies just beyond the largest lattice computed, whose rms error is $0.00104$ sr, so little extrapolation is involved. The lattice needs more than 400 times fewer points. Halving the error further costs a factor $2^2=4$ in points for random sampling and $2^{4/3}=2.5$ for the lattice, as long as the measured law continues to hold.

\section*{Table of computed values}
\begin{verbatim}
cap radius theta = 60.0 deg, fraction p = 0.2500
exact cap area = 3.141593 sr
mean distance in unit square D = 0.52141 (quadrature 0.52141)
cut integral, direction mean = 0.16597; D/pi = 0.16597
cells cut by rim, N=4000: counted 122.7, formula 123.6
Fibonacci neighbour distance / a, N=64000, |z|<0.9:
  found 0.9457 to 0.9997; formula 0.9457 to 1.0000
rms area error in sr, random points: N, found, formula
     250  0.321109  0.344144
    1000  0.178338  0.172072
    4000  0.086713  0.086036
   16000  0.044020  0.043018
   64000  0.022155  0.021509
rms area error in sr, one random point per cell: N, found, formula
     250  0.099812  0.100884
    1000  0.034208  0.035668
    4000  0.012653  0.012610
   16000  0.004369  0.004458
   64000  0.001625  0.001576
Fibonacci: N, rms area error in sr, kappa, largest |K-Np| in points
     250  0.065345  0.420  4.5
    1000  0.024594  0.475  7.0
    4000  0.008119  0.415  10.0
   16000  0.003046  0.467  15.0
   64000  0.001036  0.432  20.0
fitted exponent, random points       = -0.487
fitted exponent, one point per cell  = -0.742
fitted exponent, Fibonacci lattice   = -0.749
constant c in c*N^(-3/4): per cell 6.343 sr, Fibonacci 4.212 sr
polar caps, theta 30 to 90 deg:
  Fibonacci, largest |K-Np| over all N = 0.5000 points
  ring grid: N, rms area error in sr, formula
     250  0.353640  0.352172
    1000  0.175767  0.176086
    4000  0.088184  0.088043
   16000  0.044038  0.044021
   64000  0.022036  0.022011
  ring grid, fitted exponent = -0.500
cap about (1,2,2)/3, Fibonacci N=4000: K = 999, Np = 1000
  area estimate = 3.138451 sr, error = -0.003142 sr
N for rms error 0.001 sr: random 2.96e+07, Fibonacci 6.80e+04
\end{verbatim}
